# Parabolic Fluoride Growth and Soft Saturation in Thermal Atomic Layer Etching

## A number to explain

In a model of thermal fluorination, one exposure of 20 s gives 4.00 nm of fluoride. Four exposures of 5 s, each started on a bare surface, give 7.17 nm in total. The gas, the temperature and the total exposure time are the same. The first 5 s produce 1.79 nm, and the next 15 s add only 2.21 nm. Is the surface approaching a final thickness, or is it merely getting slower?

The process in mind is the modification half-cycle of thermal atomic layer etching. A gas such as HF turns the top of an oxide into a fluoride, which a second reactant later removes. For alumina the conversion is

$$\mathrm{Al_2O_3+6\,HF\rightarrow 2\,AlF_3+3\,H_2O}.$$

The parameters below are round model values, not data for alumina. They are chosen to give layers several nanometres thick, where a continuum description is reasonable, and they assume a dissolved concentration some $10^4$ times the gas density at 1 Torr and 300 °C. Fluoride layers reported for HF on alumina under etching conditions are only a few tenths of a nanometre thick. The thicknesses and etch depths here are therefore roughly ten times larger than in that process, where a continuous film and a diffusivity are nominal descriptions. Lengths are in nm and times in s, the natural units for this transport problem.

## Simplest case: diffusion is the only resistance

Let a flat, compact fluoride layer have thickness $x(t)$. Reactant dissolves at its outer surface, diffuses through it as a neutral species with constant diffusivity $D$, and reacts at the fluoride/oxide interface. Suppose first that both end steps are very fast. The dissolved concentration is then $c^*$, its equilibrium value with the gas, at the outer surface, and zero at the interface.

If the profile is steady, the flux is the same at every depth, so the profile is a straight line and the inward flux is

$$J=\frac{Dc^*}{x}.$$

Let $N$ be the number of reactant molecules bound per unit volume of new fluoride. Growth by $dx$ binds $N\,dx$ molecules per unit area, so $J=N\,dx/dt$ and

$$x\frac{dx}{dt}=\frac{Dc^*}{N}.$$

The left side is $\tfrac12\,d(x^2)/dt$. Integration from a bare surface gives

$$x^2=Bt,\qquad B=\frac{2Dc^*}{N}.$$

This is parabolic growth. The layer slows its own growth because each added nanometre lengthens the diffusion path.

The example has $D=50\ \mathrm{nm^2/s}$, $c^*=0.6\ \mathrm{nm^{-3}}$ and $N=60\ \mathrm{nm^{-3}}$. Hence $B=2(50)(0.6)/60=1\ \mathrm{nm^2/s}$, and the parabola gives $\sqrt{20}=4.47$ nm after 20 s, not 4.00 nm.

The limit $t\to0$ shows what is missing. The speed $\tfrac12\sqrt{B/t}$ diverges, although neither the surface nor the interface can process reactant infinitely fast.

## Adding the surface and the interface

Let $c_s$ and $c_i$ be the dissolved concentrations at the outer surface and at the interface. Take surface transfer to be linear in the departure from equilibrium, with coefficient $h$, and the interface reaction to be first order and irreversible, with coefficient $k$. Both coefficients are velocities. In a steady state the three fluxes are equal:

$$J=h(c^*-c_s)=\frac{D}{x}(c_s-c_i)=kc_i.$$

Solve each equality for its concentration drop:

$$c^*-c_s=\frac Jh,\qquad c_s-c_i=\frac{Jx}{D},\qquad c_i=\frac Jk.$$

Adding them cancels $c_s$ and $c_i$, so

$$J=\frac{c^*}{1/h+1/k+x/D}.$$

The steps act as resistances in series, and only the layer's resistance grows. Divide by $N$, then multiply numerator and denominator by $2D$:

$$\frac{dx}{dt}=\frac{B}{2x+A},\qquad A=2D\left(\frac1h+\frac1k\right).$$

Separating variables gives $(2x+A)\,dx=B\,dt$. If a layer $x_0$ is already present at $t=0$, integration gives $x^2+Ax-x_0^2-Ax_0=Bt$, or

$$x^2+Ax=B(t+\tau),\qquad \tau=\frac{x_0^2+Ax_0}{B}.$$

The positive root is

$$x=-\frac A2+\sqrt{\frac{A^2}{4}+B(t+\tau)}.$$

With $h=500$ nm/s and $k=125$ nm/s, $A=100(0.002+0.008)=1$ nm. For a bare start, $x(20\ \mathrm s)=-0.5+\sqrt{20.25}=4.00$ nm.

At that moment the surface, interface and layer resistances are 0.002, 0.008 and 0.080 s/nm. The layer carries eight ninths of the total. The flux is $0.6/0.090=6.67\ \mathrm{nm^{-2}\,s^{-1}}$, and the speed is $6.67/60=0.111$ nm/s, one ninth of the initial 1 nm/s.

**Short times.** For a bare start and $t\ll A^2/(4B)$, the expansion $\sqrt{1+u}\approx1+u/2$ with $u=4Bt/A^2$ gives

$$x\approx-\frac A2+\frac A2\left(1+\frac{2Bt}{A^2}\right)=\frac BA t.$$

Growth is linear, and $B/A=(c^*/N)/(1/h+1/k)$ does not contain $D$. The crossover time $A^2/(4B)$ is 0.25 s here. The linear stage thus belongs to a layer thinner than a few tenths of a nanometre, where a continuous film is a nominal description.

**Long times.** For $Bt\gg A^2/4$, expanding the root the other way gives

$$x\approx\sqrt{Bt}-\frac A2+\frac{A^2}{8\sqrt{Bt}}.$$

In this law, the end steps leave a lasting offset $-A/2$ from the parabola. At 20 s the first two terms give $4.47-0.50=3.97$ nm, and the third supplies the missing 0.03 nm.

**Residual layer.** If 1 nm survives the previous removal step, $\tau=(1+1)/1=2$ s. After 20 s the thickness is $-0.5+\sqrt{22.25}=4.22$ nm, so only 3.22 nm is new. The old layer acts like 2 s of exposure already spent. Separate integration of the series-flux equations from 1 nm reproduces this thickness.

## What does "steady" leave out?

A layer that grows cannot have a strictly steady profile. To measure the error, return to the time-dependent problem. Let $z$ be the depth below the outer surface, with the fluoride at rest in this frame. Conversion may swell the solid, but swelling then moves the oxide relative to the frame and adds no flow term inside the fluoride. With subscripts $z$ and $t$ on $c$ denoting derivatives,

$$c_t=Dc_{zz},\qquad 0<z<x(t),$$

$$-Dc_z(0,t)=h[c^*-c(0,t)],$$

$$-Dc_z(x,t)=(N+c_i)\dot x,\qquad N\dot x=kc_i.$$

The term $c_i\dot x$ fills newly made fluoride with dissolved reactant; the oxide is assumed to contain none. The signs can be checked by counting all reactant, dissolved and bound:

$$\frac{d}{dt}\left[\int_0^x c\,dz+Nx\right]=Dc_z(x)-Dc_z(0)+(c_i+N)\dot x=-Dc_z(0).$$

The right side is the supply through the outer surface, as it must be.

Diffusion across the layer takes a time of order $x^2/D$, while the layer changes appreciably in $x/\dot x$. By the growth law their ratio is

$$\frac{x\dot x}{D}=\frac{B}{D}\,\frac{x}{2x+A}<\frac{B}{2D}=\frac{c^*}{N}\equiv\varepsilon.$$

The small parameter is the dissolved content relative to the bound content. Here $\varepsilon=0.01$; at 20 s the two times are 0.32 s and 36 s. A dilute solution of reactant in the fluoride is therefore enough to keep this ratio small; the interface need not be slow.

## An identity that bounds the error

A weighted balance gives more than an order of magnitude. Choose $w(z)=z+D/h$, whose value at the surface is designed to remove the unknown $c(0,t)$. Since the upper limit moves,

$$\frac{d}{dt}\int_0^x wc\,dz=w(x)c_i\dot x+D\int_0^x wc_{zz}\,dz.$$

Because $w'=1$, integration by parts turns the last term into

$$D\int_0^x wc_{zz}\,dz=\big[Dwc_z-Dc\big]_0^x.$$

At the interface the bracket is $-w(x)(N+c_i)\dot x-Dc_i$. At the surface it is

$$\frac Dh\,Dc_z(0)-Dc(0)=-D[c^*-c(0)]-Dc(0)=-Dc^*.$$

Subtract the surface value from the interface value. The two terms in $w(x)c_i\dot x$ cancel, leaving

$$\frac{d}{dt}\int_0^x wc\,dz=Dc^*-w(x)N\dot x-Dc_i.$$

Insert $c_i=N\dot x/k$ and $w(x)=x+D/h$, integrate from a bare start, and multiply by $2/N$:

$$x^2+Ax+S=Bt,\qquad S=\frac2N\int_0^x\left(z+\frac Dh\right)c\,dz.$$

This is exact for the stated moving-boundary problem. The quasi-steady law is the same equation without the storage term $S$.

To bound $S$, we need $0\le c\le c^*$. A diffusion equation without sources can reach a new extreme only at a boundary, so consider the boundaries in turn.

- A maximum above $c^*$ at the surface would make $c_z(0)>0$, so $c$ would be still larger just inside.
- A positive maximum at the interface is excluded because consumption there makes $c_z(x)<0$, so $c$ is larger just before the interface.
- A negative minimum at the surface would make $c_z(0)<0$, so $c$ would be lower just inside.
- A first, slightly negative minimum at the interface would make $c_z(x)>0$, so $c$ would be lower just before it.

Each case contradicts itself. Therefore $S\ge0$, and replacing $c$ by $c^*$ gives

$$S\le\varepsilon\left(x^2+\frac{2D}{h}x\right)\le\varepsilon(x^2+Ax).$$

The exact identity now yields

$$\frac{Bt}{1+\varepsilon}\le x^2+Ax\le Bt.$$

At 20 s this confines the thickness to between 3.978 and 4.000 nm. A finite-volume solution of the full problem, started from a 0.001 nm seed, gives 3.993 nm. Its profile departs from the straight quasi-steady line by less than 0.1% of $c^*$. The identity and both bounds were tested on that solution, with the small seed included in the balance.

## A second limit: storage that is not small

For fast end steps the full problem has a similarity solution, which tests the storage correction where it matters. Try $x=2\lambda\sqrt{Dt}$ and

$$c=c^*\left[1-\frac{\operatorname{erf}(z/2\sqrt{Dt})}{\operatorname{erf}\lambda}\right].$$

The error function of $z/2\sqrt{Dt}$ solves the diffusion equation, and the constants give $c=c^*$ at $z=0$ and $c=0$ at $z=x$. Although $c_i\to0$ as $k\to\infty$, the product $kc_i$ stays finite. The derivative of $\operatorname{erf}u$ is $2e^{-u^2}/\sqrt\pi$, so the interface balance $-Dc_z(x)=N\dot x$ reads

$$\frac{c^*e^{-\lambda^2}}{\sqrt\pi\,\operatorname{erf}\lambda}\sqrt{\frac Dt}=N\lambda\sqrt{\frac Dt}.$$

The time dependence cancels, leaving

$$\sqrt\pi\,\lambda e^{\lambda^2}\operatorname{erf}\lambda=\varepsilon.$$

Parabolic growth therefore survives strong storage in this limit, but its coefficient changes. For small $\lambda$, use $\operatorname{erf}\lambda\approx(2/\sqrt\pi)(\lambda-\lambda^3/3)$ and $e^{\lambda^2}\approx1+\lambda^2$. With $y=2\lambda^2$ this gives

$$\varepsilon=2\lambda^2\left(1+\tfrac23\lambda^2+\cdots\right)=y+\frac{y^2}{3}+\cdots,$$

so $y=\varepsilon-\varepsilon^2/3+\cdots$. Since $x^2=4\lambda^2Dt=2yDt$ and $Bt=2\varepsilon Dt$,

$$\frac{x^2}{Bt}=\frac y\varepsilon=1-\frac\varepsilon3+\cdots.$$

The identity gives the same coefficient: a linear profile has $\int_0^x zc\,dz=c^*x^2/6$, hence $S=\varepsilon x^2/3$.

At $\varepsilon=0.5$ the root is $\lambda=0.465$ and $x^2/(Bt)=0.864$, in agreement with the finite-volume solution. The first correction alone would give $1-0.5/3=0.833$. The quasi-steady value, 1, is about 16% too high for $x^2$ relative to the full result.

## Slow is different from self-limiting

Strictly self-limiting modification means that $x$ approaches a finite value as exposure continues. For a bare start the present law says that thickness $x$ is reached at

$$t=\frac{x^2+Ax}{B},$$

which is finite for every finite $x$. There is no final thickness within this model.

The local exponent measures how gradual the slowing is. From $\dot x=B/(2x+A)$ and the expression for $t$,

$$n=\frac{d\ln x}{d\ln t}=\frac{t\dot x}{x}=\frac{x+A}{2x+A}.$$

It falls from 1 to $1/2$. At 20 s it is $5/9=0.556$, and the full solution gives the same value to the digits shown. Integrating $n$ over one doubling of time gives

$$\sqrt2<\frac{x(2t)}{x(t)}<2.$$

From 20 to 40 s the thickness grows from 4.00 to 5.84 nm, a ratio of 1.46.

Is diffusion really the cause of the slowing? Raise $D$ a thousandfold in the full problem and keep the other physical parameters; the numerical run starts from a 0.1 nm seed, which is subtracted. The thickness added in 20 s becomes 1.98 times that added in 10 s: growth is almost linear again.

A short series of exposures can still be fitted by a saturating curve. Match $x=X(1-e^{-t/\theta})$, with time constant $\theta$, to the law at 5 and 10 s, where it gives 1.7913 and 2.7016 nm. Let $q$ be the value of $e^{-t/\theta}$ at 5 s. The two thicknesses are then $X(1-q)$ and $X(1-q^2)=X(1-q)(1+q)$, so

$$q=\frac{2.7016}{1.7913}-1\approx0.508,\qquad X\approx\frac{1.7913}{1-0.508}\approx3.64\ \mathrm{nm}.$$

At 40 s this curve predicts 3.63 nm, while the diffusion law gives 5.84 nm. Two early points cannot establish a limit.

What would create one? Write a general quasi-steady law with total resistance $\rho(x)$:

$$\dot x=\frac{c^*}{N\rho(x)},\qquad t=\frac N{c^*}\int_0^x\rho(x')\,dx'.$$

If $\rho$ is continuous and finite at every finite thickness, each thickness is reached in finite time. With a constant driving concentration, a strict limit needs a resistance that diverges at some finite $X$. For example, $\rho=\rho_0/(1-x/X)$ gives the saturating exponential above. Alternatively, the driving force itself may vanish.

Slow growth alone does not identify diffusion, however. A resistance $\rho=\rho_0e^{x/\ell}$ gives, with $u=c^*/(N\rho_0)$,

$$e^{x/\ell}\,dx=u\,dt,\qquad x=\ell\ln\left(1+\frac{ut}{\ell}\right).$$

This also never stops, yet its doubling ratio tends to 1, as it does for a strict limit. The approach is very slow: for $ut\gg\ell$ the ratio is about $1+\ln2/\ln(ut/\ell)$. A more specific check of the present law is to divide $x^2+Ax=Bt$ by $Bx$:

$$\frac tx=\frac xB+\frac AB.$$

For bare starts, $t/x$ plotted against $x$ should be a straight line. At 5 s, $5/1.791=2.79$ s/nm; at 40 s, $40/5.844=6.84$ s/nm. Both equal $x+1$ in these units, to rounding. A straight line supports a resistance that grows linearly with thickness only if it holds over a wide range of thickness. Between 5 and 20 s, the logarithmic law with $\ell=2.36$ nm and $u=0.51$ nm/s stays within 0.05 nm of a law of this form fitted to it, and an unnoticed 1 nm residual layer leaves the plot nearly straight but makes its intercept negative. Nor does the line by itself identify the diffusing species.

## Pressure and cycle time

If the reactant dissolves without dissociating and in proportion to its pressure, $c^*=Kp$. With $D$, $h$, $k$ and $K$ fixed, $A$ is independent of pressure and

$$x^2+Ax=\frac{2DK}{N}\,pt.$$

To leading order in $\varepsilon$, thickness depends on the product of pressure and time. Halving $c^*$ and doubling the time to 40 s gives 3.996 nm in the full problem, against 3.993 nm for the original 20 s. The small difference is storage: the fractional shortfall in $x^2+Ax$ halves, to within the 3% tolerance of the test. Dissociative dissolution or a saturated surface would change the pressure rule, even if growth in time remained parabolic.

The opening comparison now follows from the falling speed. If every removal step restores a bare surface, $m$ exposures of length $t/m$ give $m\,x(t/m)$. Since $\dot x$ decreases with time, the first interval of a long exposure grows more than any later one. Hence $m\,x(t/m)>x(t)$ for $m>1$. In the parabolic limit the gain is

$$\frac{m\sqrt{Bt/m}}{\sqrt{Bt}}=\sqrt m,$$

which is 2 for four exposures. The example gives $7.165/4.000=1.79$, because the end steps still matter during each 5 s exposure.

To convert fluoride thickness to etched oxide, divide by the fluoride-to-oxide volume ratio $R$, taken as 2. Four short exposures consume 3.58 nm of oxide, and the single long one consumes 2.00 nm. The gain refers to exposure time alone; purge and removal times may reverse the choice for total process time.

Closing the gas valve does not remove the reactant already dissolved. At 20 s its mean concentration is about $(0.587+0.053)/2=0.320\ \mathrm{nm^{-3}}$. Some of it can escape through the outer surface during the purge. If instead all of it reacted, it would add $0.320(4.00)/60=0.021$ nm of fluoride. In general $c\le c^*$ limits this addition to $\varepsilon x$, here 0.04 nm.

The law needs revision if the fluoride cracks, changes structure as it thickens, or evaporates during exposure. It also fails if escaping water blocks the inward flux or reverses the reaction, or if charged species create an electric field that alters transport. Cracks can open faster paths, while a denser barrier can make the resistance rise faster than $x/D$. The numerical output gives the full set of values for the compact, neutral-diffusion case.

## Values computed for the example and the checks

```
Diffusivity D = 50 nm^2/s
Interface coefficient k = 125 nm/s
Surface coefficient h = 500 nm/s
Dissolved equilibrium concentration c* = 0.6 nm^-3
Bound reactant density N = 60 nm^-3
Fluoride/oxide volume ratio R = 2.0
Storage parameter eps = 0.010
A = 1.000 nm; B = 1.000 nm^2/s
Initial speed B/A = 1.000 nm/s
Crossover time A^2/(4B) = 0.250 s
Law: thickness after 1 s = 0.618 nm
Law: thickness after 5 s = 1.791 nm
Law: thickness after 10 s = 2.702 nm
Law: thickness after 20 s = 4.000 nm
Law: thickness after 40 s = 5.844 nm
Full problem: thickness after 20 s = 3.993 nm
Lower bound at 20 s = 3.978 nm
Pure parabola at 20 s = 4.472 nm
Shifted parabola at 20 s = 3.972 nm
Surface resistance 1/h = 0.002 s/nm
Interface resistance 1/k = 0.008 s/nm
Layer resistance x/D at 20 s = 0.080 s/nm
Flux at 20 s = 6.667 nm^-2 s^-1
Growth speed at 20 s = 0.1111 nm/s
Outer concentration at 20 s = 0.5867 nm^-3
Interface concentration at 20 s = 0.0533 nm^-3
Diffusion time x^2/D at 20 s = 0.320 s
Growth time x/speed at 20 s = 36.00 s
Largest profile error / c* at 20 s = 0.00059
Local exponent at 20 s, law = 0.5556
Local exponent at 20 s, full = 0.5556
Thickness ratio 40 s / 20 s, law = 1.461
Thickness ratio 20 s / 10 s, fast D = 1.981
Half c*, 40 s, full thickness = 3.996 nm
1 nm initial layer, after 20 s = 4.217 nm
Matched exponential limit = 3.642 nm
Matched exponential at 40 s = 3.626 nm
Four 5 s exposures, total fluoride = 7.165 nm
Oxide consumed, one 5 s exposure = 0.896 nm
Oxide consumed, four 5 s exposures = 3.583 nm
Oxide consumed, one 20 s exposure = 2.000 nm
Dissolved reactant at 20 s, as fluoride = 0.0213 nm
Similarity root at eps 0.5 = 0.46479
x^2/(B t) at eps 0.5, similarity = 0.8641
x^2/(B t) at eps 0.5, full = 0.8641
Small-eps correction coefficient = 0.3332
```
